# Choosing a degeneracy threshold for Berry curvature from projector polynomials: a program that tests the result

```python
"""Eigenvector-free quantum geometry of N-band Hamiltonians.

Result under test: for a nondegenerate eigenvalue E of H, with
p(x) = det(x-H) and A(x) = adj(x-H), a polynomial in H,
    P = A(E)/p'(E),   R = (A'(E) - p''(E) P/2)/p'(E),
    T_ij = Tr[P dH_i R^2 dH_j],  metric = Re T,  curvature = -2 Im T_xy.
P is the band projector, R the reduced resolvent, dH_i = dH/dk_i.
Also tested: growth of rounding errors when levels approach each other.
Model: kagome lattice, real hopping t, imaginary chiral hopping lam,
energies in t, lengths in the lattice constant a.
"""
import numpy as np
import mpmath as mp

mp.mp.dps = 40
rng = np.random.default_rng(7)
HALF = np.array([[0.5, 0.0], [0.25, np.sqrt(3) / 4], [-0.25, np.sqrt(3) / 4]])


def faddeev_leverrier(H):
    """Coefficients of p and matrix coefficients of the adjugate."""
    N = H.shape[-1]
    one = np.eye(N)
    c = [1.0]
    B = [np.broadcast_to(one, H.shape)]
    for n in range(1, N + 1):
        HB = H @ B[-1]
        cn = -np.trace(HB, axis1=-2, axis2=-1).real / n
        cn = np.asarray(cn)[..., None, None]
        c.append(cn)
        B.append(HB + cn * one)
    return c, B


def projector_resolvent(H, E):
    """P, R and p'(E) from polynomials in H; leading axes are batched."""
    N = H.shape[-1]
    c, B = faddeev_leverrier(H)
    e = np.asarray(E)[..., None, None]
    A = sum(e**(N - 1 - n) * B[n] for n in range(N))
    dA = sum((N - 1 - n) * e**(N - 2 - n) * B[n] for n in range(N - 1))
    p1 = sum((N - n) * c[n] * e**(N - n - 1) for n in range(N))
    p2 = sum((N - n) * (N - n - 1) * c[n] * e**(N - n - 2)
             for n in range(N - 1))
    P = A / p1
    return P, (dA - 0.5 * p2 * P) / p1, p1[..., 0, 0]


def geometry(H, Hx, Hy, E):
    """Curvature, g_xx, g_xy, g_yy without eigenvectors."""
    P, R, _ = projector_resolvent(H, E)
    R2 = R @ R

    def T(a, b):
        return np.trace(P @ a @ R2 @ b, axis1=-2, axis2=-1)
    txy = T(Hx, Hy)
    return np.array([-2 * txy.imag, T(Hx, Hx).real, txy.real, T(Hy, Hy).real])


def kagome(kx, ky, lam, t=1.0):
    kx, ky = np.broadcast_arrays(np.asarray(kx, float), np.asarray(ky, float))
    out = [np.zeros(kx.shape + (3, 3), complex) for _ in range(3)]
    for (a, b, s), d in zip([(0, 1, 1), (0, 2, -1), (1, 2, 1)], HALF):
        amp = -2 * t + 2j * lam * s
        arg = kx * d[0] + ky * d[1]
        vals = [np.cos(arg), -d[0] * np.sin(arg), -d[1] * np.sin(arg)]
        for M, v in zip(out, vals):
            M[..., a, b] = amp * v
            M[..., b, a] = np.conj(amp) * v
    return out


def cubic_energies(H):
    """Roots of the characteristic cubic of a traceless 3x3 matrix."""
    C2 = np.trace(H @ H).real
    C3 = np.trace(H @ H @ H).real
    x = np.clip(C3 / C2 * np.sqrt(6 / C2), -1, 1)
    ang = (np.arccos(x) + 2 * np.pi * np.arange(3)) / 3
    return np.sort(2 * np.sqrt(C2 / 6) * np.cos(ang)), C2, C3


def finite_difference_geometry(hfun, x, y, band, h=1e-4):
    """Definition Tr[P dP_i dP_j] with numerically differentiated P."""
    def proj(a, b):
        u = np.linalg.eigh(hfun(a, b))[1][:, band]
        return np.outer(u, u.conj())
    P = proj(x, y)
    Px = (proj(x + h, y) - proj(x - h, y)) / (2 * h)
    Py = (proj(x, y + h) - proj(x, y - h)) / (2 * h)
    txy = np.trace(P @ Px @ Py)
    return np.array([-2 * txy.imag, np.trace(P @ Px @ Px).real,
                     txy.real, np.trace(P @ Py @ Py).real])


def eigenvector_curvature(H, Hx, Hy, band):
    E, V = np.linalg.eigh(H)
    X, Y = V.conj().T @ Hx @ V, V.conj().T @ Hy @ V
    return -2 * sum((X[band, b] * Y[b, band]).imag / (E[band] - E[b])**2
                    for b in range(len(E)) if b != band)


def precise_curvatures(H, Hx, Hy):
    """40-digit sum over states for the same stored double matrices."""
    E, V = mp.eighe(mp.matrix(H.tolist()))
    X = V.H * mp.matrix(Hx.tolist()) * V
    Y = V.H * mp.matrix(Hy.tolist()) * V
    n = len(E)
    return [-2 * sum(mp.im(X[a, b] * Y[b, a]) / (E[a] - E[b])**2
                     for b in range(n) if b != a) for a in range(n)]


def slope(x, y):
    return np.polyfit(np.log(x), np.log(y), 1)[0]


# General formula on a five-band family, against the definition
def random_hermitian(n):
    M = rng.normal(size=(n, n)) + 1j * rng.normal(size=(n, n))
    return (M + M.conj().T) / 2


M0 = np.diag(np.arange(5.0) - 2) + 0.15 * random_hermitian(5)
MX, MY, MXY = [0.4 * random_hermitian(5) for _ in range(3)]


def family(x, y):
    return M0 + x * MX + y * MY + x * y * MXY


x0, y0 = 0.1, -0.15
H5 = family(x0, y0)
E5, V5 = np.linalg.eigh(H5)
assert np.abs(faddeev_leverrier(H5)[1][5]).max() < 1e-11
dev5 = 0.0
for b in range(5):
    P, R, _ = projector_resolvent(H5, E5[b])
    w = np.array([0 if j == b else 1 / (E5[b] - E5[j]) for j in range(5)])
    assert np.allclose(P, np.outer(V5[:, b], V5[:, b].conj()), atol=1e-10)
    assert np.allclose(R, (V5 * w) @ V5.conj().T, atol=1e-9)
    new = geometry(H5, MX + y0 * MXY, MY + x0 * MXY, E5[b])
    ref = finite_difference_geometry(family, x0, y0, b)
    dev5 = max(dev5, np.abs(new - ref).max() / np.abs(ref).max())
assert dev5 < 1e-5  # truncation error of central differences
print(f"five-band check, max relative deviation: {dev5:.1e}")

# Worked kagome point
lam, kx, ky = 0.2, 2.0, 1.0
H, Hx, Hy = kagome(kx, ky, lam)
E, C2, C3 = cubic_energies(H)
assert np.allclose(E, np.linalg.eigvalsh(H), atol=1e-12)
print(f"kagome: t=1, lam={lam} t, k=({kx},{ky})/a")
print("cosines AB, AC, BC:", np.round(np.cos(HALF @ [kx, ky]), 6))
print(f"C2={C2:.6f} t^2, C3={C3:.6f} t^3")
shown = []
for b in range(3):
    P, R, p1 = projector_resolvent(H, E[b])
    den = 3 * E[b]**2 - C2 / 2
    P3 = (H @ H + E[b] * H + (E[b]**2 - C2 / 2) * np.eye(3)) / den
    R3 = (H + 2 * E[b] * np.eye(3) - 3 * E[b] * P3) / den
    u = np.linalg.eigh(H)[1][:, b]
    assert np.allclose(P3, np.outer(u, u.conj()), atol=1e-11)
    assert np.allclose((E[b] * np.eye(3) - H) @ R3, np.eye(3) - P3, atol=1e-11)
    q = geometry(H, Hx, Hy, E[b])
    ref = finite_difference_geometry(lambda a, c: kagome(a, c, lam)[0],
                                     kx, ky, b)
    assert np.allclose(q, ref, atol=1e-6)
    shown.append(q)
    print(f"band {b+1}: E={E[b]:.6f} t, p'={p1:.6f} t^2")
    print(f"  Omega={q[0]:.6f} a^2")
    print(f"  gxx={q[1]:.6f} gxy={q[2]:.6f} gyy={q[3]:.6f} a^2")
    if b == 0:
        print("  P diagonal:", np.round(np.diag(P).real, 6))
        print(f"  P_AB={P[0, 1]:.6f}")
assert abs(sum(q[0] for q in shown)) < 1e-11

# Site-position convention: local curvature of the periodic form of H
rx, ry = [np.diag([0, HALF[0, i], HALF[1, i]]) for i in range(2)]
q_per = geometry(H, Hx + 1j * (rx @ H - H @ rx),
                 Hy + 1j * (ry @ H - H @ ry), E[0])


def periodic_form(a, c):
    ph = np.exp(1j * np.array([0, HALF[0] @ [a, c], HALF[1] @ [a, c]]))
    return ph[:, None] * kagome(a, c, lam)[0] * ph.conj()[None, :]


assert np.allclose(q_per, finite_difference_geometry(
    periodic_form, kx, ky, 0), atol=1e-6)
assert abs(q_per[0] - shown[0][0]) > 1e-4
print(f"band 1 Omega, periodic form of H: {q_per[0]:.6f} a^2")

# Brillouin-zone integrals against link variables
n = 60
b1 = 2 * np.pi * np.array([1, -1 / np.sqrt(3)])
b2 = 2 * np.pi * np.array([0, 2 / np.sqrt(3)])
i, j = np.meshgrid(np.arange(n) / n, np.arange(n) / n, indexing="ij")
KX, KY = i * b1[0] + j * b2[0], i * b1[1] + j * b2[1]
G, GX, GY = kagome(KX, KY, lam)
EG = np.linalg.eigvalsh(G)
cell = (b1[0] * b2[1] - b1[1] * b2[0]) / n**2
phase = np.exp(1j * np.stack([0 * KX, KX * HALF[0, 0] + KY * HALF[0, 1],
                              KX * HALF[1, 0] + KY * HALF[1, 1]], axis=-1))
VG = np.linalg.eigh(phase[..., :, None] * G * phase.conj()[..., None, :])[1]
print(f"grid {n}x{n}, smallest gaps: {(EG[..., 1]-EG[..., 0]).min():.4f},"
      f" {(EG[..., 2]-EG[..., 1]).min():.4f} t")
for b in range(3):
    q = geometry(G, GX, GY, EG[..., b])
    chern = q[0].sum() * cell / (2 * np.pi)
    metric = (q[1] + q[3]).sum() * cell / (2 * np.pi)
    u = VG[..., b]
    l1 = (u.conj() * np.roll(u, -1, 0)).sum(-1)
    l2 = (u.conj() * np.roll(u, -1, 1)).sum(-1)
    loop = l1 * np.roll(l2, -1, 0) * np.roll(l1, -1, 1).conj() * l2.conj()
    links = -np.angle(loop).sum() / (2 * np.pi)
    assert abs(chern - links) < 1e-6
    assert (q[1] + q[3] - np.abs(q[0])).min() > -1e-10
    print(f"band {b+1}: Chern={chern:+.8f}, links={links:+.4f},"
          f" int tr g/2pi={metric:.5f}")

# Curvature at the zone corner K for a small gap
KC = 4 * np.pi / 3
small = 1e-3
HK, HKx, HKy = kagome(KC, 0.0, small)
EK = np.linalg.eigvalsh(HK)
assert abs(EK[1] - EK[0] - 2 * np.sqrt(3) * small) < 1e-12
omK = geometry(HK, HKx, HKy, EK[0])[0]
assert abs(abs(omK) * 8 * small**2 - 1) < 5e-3
print(f"K, lam={small} t: gap={EK[1]-EK[0]:.6e} t, Omega1={omK:.5e} a^2")
print(f"  8 lam^2 Omega1={8*small**2*omK:.6f} t^2 a^2")

# Intrinsic sensitivity of a projector
g0, size = 0.01, 1e-7
D = np.diag([0, g0, 1.0]).astype(complex)


def response(dH):
    dH = dH * size / np.linalg.norm(dH)
    u = np.linalg.eigh(D + dH)[1][:, 0]
    P0 = np.diag([1.0, 0, 0])
    return np.linalg.norm(np.outer(u, u.conj()) - P0) / size * g0


pair = np.zeros((3, 3), complex)
pair[0, 1] = pair[1, 0] = 1
worst = response(pair)
typical = max(response(random_hermitian(3)) for _ in range(200))
assert abs(worst - 1) < 1e-3 and typical < 1.001
print(f"gap*|dP|/|dH|: pair coupling {worst:.5f},"
      f" random max {typical:.5f}")

# Rounding errors for one close pair, approaching K as lam shrinks
print("close pair, median relative errors of Omega1:")
print("  gap/t     eigvec    poly      poly+cubic roots")
gaps, errs = [], []
for s in [1e-2, 1e-3, 1e-4, 1e-5]:
    rows, gs, sums = [], [], []
    for phi in 2 * np.pi * (np.arange(24) + 0.37) / 24:
        h, hx, hy = kagome(KC + s * np.cos(phi), s * np.sin(phi), s)
        e = np.linalg.eigvalsh(h)
        ref = precise_curvatures(h, hx, hy)
        om = [geometry(h, hx, hy, v)[0] for v in e]
        trial = [eigenvector_curvature(h, hx, hy, 0), om[0],
                 geometry(h, hx, hy, cubic_energies(h)[0][0])[0]]
        rows.append([float(abs((mp.mpf(float(v)) - ref[0]) / ref[0]))
                     for v in trial])
        gs.append(e[1] - e[0])
        exact_sum = ref[0] + ref[1]
        sums.append([float(abs(mp.mpf(float(v)) - exact_sum))
                     for v in (om[0] + om[1], -om[2])])
    gaps.append(np.median(gs))
    errs.append(np.median(rows, axis=0))
    print(f"  {gaps[-1]:.2e}  " + "  ".join(f"{v:.1e}" for v in errs[-1]))
    if s == 1e-4:
        sum_err = np.median(sums, axis=0)
        sum_gap = gaps[-1]
errs = np.array(errs)
sl = [slope(gaps, errs[:, m]) for m in range(3)]
print("  fitted powers of gap:", np.round(sl, 2))
assert abs(sl[0] + 1) < 0.3 and abs(sl[1] + 1) < 0.3
assert abs(sl[2] + 2) < 0.3
assert sum_err[0] > 1e3 * sum_err[1]
print(f"Omega1+Omega2 at gap {sum_gap:.2e} t, absolute errors:")
print(f"  by addition {sum_err[0]:.1e}, as -Omega3 {sum_err[1]:.1e} a^2")

# Rounding errors for three close levels and one distant level
print("three-level cluster, median projector errors:")
print("  gap       eigvec    poly      two-stage")
cg, ce = [1e-2, 1e-3, 1e-4, 1e-5], []
one4 = np.eye(4)
for g in cg:
    rows = []
    for _ in range(16):
        U = np.linalg.qr(rng.normal(size=(4, 4))
                         + 1j * rng.normal(size=(4, 4)))[0]
        h = (U * np.array([0, g, 2.5 * g, 1.0])) @ U.conj().T
        h = (h + h.conj().T) / 2
        h = h - np.trace(h).real / 4 * one4
        v = mp.eighe(mp.matrix(h.tolist()))[1]
        v = np.array([complex(v[m, 0]) for m in range(4)])
        exact = np.outer(v, v.conj())
        e, V = np.linalg.eigh(h)
        plain = projector_resolvent(h, e[0])[0]
        group = one4 - projector_resolvent(h, e[3])[0]
        staged = group
        for b in (1, 2):
            block = group @ (h - e[b] * one4) @ group
            staged = staged @ block / (e[0] - e[b])
        eig = np.outer(V[:, 0], V[:, 0].conj())
        rows.append([np.linalg.norm(M - exact) for M in (eig, plain, staged)])
    ce.append(np.median(rows, axis=0))
    print(f"  {g:.0e}     " + "  ".join(f"{v:.1e}" for v in ce[-1]))
ce = np.array(ce)
sc = [slope(cg, ce[:, m]) for m in range(3)]
print("  fitted powers of gap:", np.round(sc, 2))
assert abs(sc[0] + 1) < 0.3 and abs(sc[1] + 2) < 0.3
assert abs(sc[2] + 1) < 0.3

print("OK")
```

Running it gives:

```
five-band check, max relative deviation: 1.3e-08
kagome: t=1, lam=0.2 t, k=(2.0,1.0)/a
cosines AB, AC, BC: [0.540302 0.595416 0.997757]
C2=13.661161 t^2, C3=-13.558332 t^3
band 1: E=-2.896686 t, p'=18.341796 t^2
  Omega=-0.017860 a^2
  gxx=0.017847 gxy=0.007820 gyy=0.010802 a^2
  P diagonal: [0.23168  0.377062 0.391258]
  P_AB=0.295033+0.017692j
band 2: E=0.715209 t, p'=-5.296011 t^2
  Omega=-0.183188 a^2
  gxx=0.109782 gxy=-0.004830 gyy=0.121641 a^2
band 3: E=2.181478 t, p'=7.445956 t^2
  Omega=0.201048 a^2
  gxx=0.093672 gxy=-0.014341 gyy=0.113091 a^2
band 1 Omega, periodic form of H: -0.015948 a^2
grid 60x60, smallest gaps: 0.6928, 1.3042 t
band 1: Chern=-1.00000000, links=-1.0000, int tr g/2pi=1.42653
band 2: Chern=+0.00000000, links=-0.0000, int tr g/2pi=2.46217
band 3: Chern=+1.00000000, links=+1.0000, int tr g/2pi=1.10080
K, lam=0.001 t: gap=3.464102e-03 t, Omega1=-1.25000e+05 a^2
  8 lam^2 Omega1=-1.000000 t^2 a^2
gap*|dP|/|dH|: pair coupling 1.00000, random max 0.91948
close pair, median relative errors of Omega1:
  gap/t     eigvec    poly      poly+cubic roots
  3.87e-02  1.2e-14  2.2e-14  3.0e-13
  3.87e-03  1.2e-13  2.6e-13  2.4e-11
  3.87e-04  9.0e-13  3.1e-12  3.2e-09
  3.87e-05  9.3e-12  2.9e-11  2.1e-07
  fitted powers of gap: [-0.95 -1.05 -1.97]
Omega1+Omega2 at gap 3.87e-04 t, absolute errors:
  by addition 2.8e-05, as -Omega3 4.6e-20 a^2
three-level cluster, median projector errors:
  gap       eigvec    poly      two-stage
  1e-02     8.9e-15  1.4e-13  1.8e-14
  1e-03     1.0e-13  1.7e-11  1.3e-13
  1e-04     8.6e-13  1.5e-09  1.8e-12
  1e-05     9.2e-12  1.2e-07  1.2e-11
  fitted powers of gap: [-1.   -1.98 -0.96]
OK
```
